ORIENTATION AVERAGE OVER INCLINED GRAIN BOUNDARIES: SOLUTION KEY

QUESTION

A tracer diffuses from the flat surface of a sintered oxide into its grain boundaries and leaks from them into the grains.
(a) Find the apparent boundary product P_app of a boundary inclined by θ to the surface normal.
(b) Find the mean concentration C(z) at depth z for isotropically oriented boundaries.
(c) Find the logarithmic slope of C(z), its bounds and its behaviour at depth.
(d) Evaluate the result for a model of sintered MgO with 50 µm grains.

PREMISES AND CONVENTIONS

P1. Depth z is measured from the surface along the inward normal. The surface is held at concentration c₀ from time t = 0, and the solid is initially free of tracer.

P2. Each boundary is a flat slab of width δ and diffusivity D_b. The grains have the isotropic diffusivity D. All boundaries share the product P = δ D_b, and the concentration is continuous between slab and grain (no segregation).

P3. Fisher's approximations hold. Storage in the slab is neglected, leakage runs perpendicular to the slab, and the leakage at time t is that of a slab held at its present concentration since t = 0.

P4. The lengths are ordered as δ ≪ √(Dt) ≪ L_b ≪ d. Here L_b is the decay length along a boundary, found below, and d is the grain size, defined as the mean linear intercept. Tracer that has leaked is counted at the depth of the boundary element it left.

P5. Depths satisfy z ≫ √(Dt), and tracer that enters the grains directly through the surface is left out. Each boundary element that contributes is joined to the surface by a straight path within one flat boundary.

P6. At every depth the boundary area per volume is S_V, and the boundary normals, weighted by area, are distributed uniformly over all directions.

The inclination θ is the angle between the boundary plane and the surface normal. A boundary perpendicular to the surface has θ = 0.

PART (a): ONE INCLINED BOUNDARY

Step 1. Leakage into the grains.

Let y be the perpendicular distance from the slab into one grain, and let c_b be the local slab concentration. By P3 the grain concentration obeys

∂c/∂t = D ∂²c/∂y², with c = c_b at y = 0 and c = 0 at t = 0.

The solution is

c = c_b erfc[y/(2√(Dt))].   (1)

Since d(erfc u)/du = −(2/√π) exp(−u²), the gradient at y = 0 is −c_b/√(πDt). The flux into one grain is therefore

q = D c_b/√(πDt) = c_b √(D/(πt)).   (2)

Step 2. Balance in the slab.

Let s be the distance from the surface along the steepest line in the boundary plane. The surface concentration is uniform, so c_b depends on s and not on the horizontal coordinate in the plane. The flux along the slab is −D_b dc_b/ds. An element of length ds and unit horizontal width gains δ D_b (d²c_b/ds²) ds from this flux and loses 2q ds to the two grains. With storage neglected, gain equals loss:

P d²c_b/ds² = 2√(D/(πt)) c_b.   (3)

Define k by

k² = (2/P) √(D/(πt)), with k > 0.   (4)

Equation (3) then has the solutions exp(−ks) and exp(+ks). The growing one is dropped because c_b must stay bounded along a path much longer than 1/k. The condition c_b = c₀ at s = 0 gives

c_b = c₀ exp(−ks), L_b = 1/k.   (5)

Step 3. Conversion to depth.

The steepest line in the plane makes the angle θ with the surface normal, so z = s cosθ and

c_b = c₀ exp(−kz/cosθ).   (6)

By (1), the tracer held beside a boundary element is proportional to its c_b. For a set of boundaries with one common θ, C(z) therefore has the same exponential dependence on z as (6). Its logarithmic slope is

g = −d ln C/dz = k/cosθ.

The apparent product is defined as the value obtained when g is read as if the boundary were perpendicular to the surface, which means that g replaces k in (4):

P_app = (2/g²) √(D/(πt)).   (7)

Inserting g = k/cosθ gives

P_app = P cos²θ.   (8)

One factor cosθ comes from the longer path for a given depth, and it is squared because P enters (4) through k².

PART (b): ISOTROPIC BOUNDARIES

Step 4. Tracer held per boundary area.

Integrating (1) over both grains gives the amount w c_b per unit boundary area, with

w = 2 ∫₀^∞ erfc[y/(2√(Dt))] dy = 4√(Dt) ∫₀^∞ erfc(u) du.

Writing erfc(u) = (2/√π) ∫_u^∞ exp(−v²) dv and exchanging the order of integration gives

∫₀^∞ erfc(u) du = (2/√π) ∫₀^∞ v exp(−v²) dv = 1/√π.

Hence

w = 4√(Dt/π).   (9)

The amount δ c_b inside the slab is dropped because δ ≪ √(Dt).

Step 5. Weight of each inclination.

Let φ be the angle between the boundary normal and the surface normal. The two opposite normals of a plane describe the same plane, so φ runs from 0 to π/2. On the unit hemisphere the ring between φ and φ + dφ has the area 2π sinφ dφ out of 2π. By P6 the fraction of boundary area in this ring is sinφ dφ. The boundary plane is perpendicular to its normal, so θ = π/2 − φ, and the fraction becomes

cosθ dθ, 0 ≤ θ ≤ π/2.   (10)

Its integral is 1, as a fraction requires.

Step 6. The average.

A layer of surface area A between z and z + dz contains the boundary area S_V A dz. By (6), (9) and (10) it holds the amount

S_V A dz · w c₀ ∫₀^(π/2) cosθ exp(−kz/cosθ) dθ.

Division by the layer volume A dz gives the mean concentration. With the Bickley functions

Ki_n(x) = ∫₀^(π/2) cosⁿ⁻¹θ exp(−x/cosθ) dθ,   (11)

the result is

C(z) = S_V w c₀ Ki₂(kz).   (12)

Check by traces. A boundary strip of unit trace length has the area dz/cosθ within the layer, so the trace length per section area is S_V cos²θ dθ. The tracer per trace length and per unit depth is w c_b/cosθ. The product is S_V w c_b cosθ dθ, in agreement with (12).

Step 7. Boundary area from grain size.

A straight test line meets a boundary element in proportion to the area of that element projected along the line. For uniformly distributed normals the mean projection factor is

∫₀^(π/2) cosφ sinφ dφ = 1/2.

The line thus meets S_V/2 boundaries per length. Since d is the mean intercept, S_V/2 = 1/d and

S_V = 2/d.   (13)

PART (c): SLOPE OF THE AVERAGED TAIL

Step 8. Slope as a mean value.

Let x = kz. Differentiating (11) under the integral for x > 0 brings down a factor −1/cosθ:

dKi₂/dx = −Ki₁(x).

The logarithmic slope of (12) is therefore

−d ln C/dz = k r(x), r(x) = Ki₁(x)/Ki₂(x).   (14)

The ratio r is the mean of 1/cosθ under the positive weight cosθ exp(−x/cosθ). Because 1/cosθ exceeds 1 for every θ > 0, r(x) > 1. The averaged tail is steeper than the tail of a perpendicular boundary at every finite depth.

Step 9. Bounds.

Write ⟨…⟩ for the mean under the same weight. A second differentiation gives

dr/dx = −(⟨1/cos²θ⟩ − ⟨1/cosθ⟩²).   (15)

The bracket is the variance of 1/cosθ and is positive, so r falls as depth grows. As x → 0, Ki₁ → π/2 and Ki₂ → 1, so r → π/2. It follows that

1 < r(x) < π/2.   (16)

Reading the local slope k r through (7) gives

P_app/P = 1/r², 4/π² < P_app/P < 1.   (17)

The limit x → 0 belongs to the function Ki₂. In the solid, P5 still requires z ≫ √(Dt).

Step 10. Behaviour at depth.

Substitute u = 1/cosθ − 1. Then cosθ = 1/(1 + u) and

dθ = du/[(1 + u) √(u(2 + u))],

so that

Ki_n(x) = exp(−x) ∫₀^∞ exp(−xu) u^(−1/2) G_n(u) du, G_n(u) = (1 + u)⁻ⁿ (2 + u)^(−1/2).   (18)

For n = 1 and n = 2, G_n is smooth at u = 0 and bounded for u ≥ 0, so Watson's lemma permits term-by-term integration of its Taylor series for large x. The first two coefficients are

G_n(0) = 1/√2, G_n′(0) = −(n + 1/4)/√2.

The integrals needed are

∫₀^∞ exp(−xu) u^(−1/2) du = √(π/x),
∫₀^∞ exp(−xu) u^(1/2) du = √(π/x)/(2x).

Together they give

Ki_n(x) = √(π/(2x)) exp(−x) [1 − (4n + 1)/(8x) + O(1/x²)].   (19)

For n = 2 the leading term shows that at depth

C(z) ∝ exp(−kz)/√(kz).   (20)

Dividing (19) for n = 1 by (19) for n = 2 gives 1 + (9 − 5)/(8x), so

r(x) = 1 + 1/(2x) + O(1/x²).   (21)

The slope approaches k from above. The leading excess is 1/(2z), which is the contribution of the factor 1/√(kz) in (20).

Step 11. Slope between two depths.

A straight line through ln C at z₁ and z₂, with x₁ = kz₁ < x₂ = kz₂, has the slope kM with

M = ln[Ki₂(x₁)/Ki₂(x₂)]/(x₂ − x₁).   (22)

By (14) the logarithm equals the integral of r from x₁ to x₂, so M is the mean of r over the interval. Since r falls with x, r(x₂) < M < r(x₁). Equation (7) then gives

P_app = P/M².   (23)

PART (d): NUMERICAL ILLUSTRATION

The system is a model ceramic standing for sintered MgO with d = 50 µm. Its transport parameters are assumed: D = 10⁻²⁰ m²/s, D_b = 10⁻¹⁵ m²/s and δ = 1 nm. The anneal lasts t = 10⁵ s, and C is evaluated at z₁ = 5 µm and z₂ = 10 µm. The results belong to this model.

Lengths. The boundary product is P = δ D_b = 1.00 × 10⁻²⁴ m³/s. Equation (4) gives L_b = 1/k = 1.67 µm. The lattice diffusion length is √(Dt) = 31.6 nm, and (9) gives w = 71.4 nm.

Check of the premises. The ratios are δ/√(Dt) = 0.0316, √(Dt)/L_b = 0.0189 and L_b/d = 0.0335, each below 1/20. The smaller depth is 158 times √(Dt). Paths longer than d have kz/cosθ > kd, so their contribution to Ki₂ is less than exp(−kd). At z₂ this is less than a fraction 9.5 × 10⁻¹¹ of Ki₂(kz₂).

Mean concentration. Equation (13) gives S_V = 2/d = 40.0 mm⁻¹. Equations (11), (12) and (14) give:

Quantity | at z₁ | at z₂
kz | 2.99 | 5.97
Ki₂(kz) | 0.0283 | 0.00112
C/c₀ | 8.09 × 10⁻⁵ | 3.21 × 10⁻⁶
r = slope/k | 1.105 | 1.063

Fit. Equation (22) gives M = 1.080, which lies between the two values of r. The fitted slope is kM = 0.645 µm⁻¹, compared with k = 0.597 µm⁻¹ for a perpendicular boundary. Equation (7) turns the fitted slope into

P_app = 8.57 × 10⁻²⁵ m³/s = 0.857 P.

Answer. In this model, reading the averaged tail as if every boundary were perpendicular to the surface underestimates P by 14.3 percent. Multiplying P_app by M² = 1.17 restores the true product.